# Oxygen-Molecule Errors in Hafnia Reduction and Silica Formation: a numerical check

```python
"""
Result under test: an error delta in the total energy of O2 is absent from
    HfO2 + Si -> Hf + SiO2,
but shifts the equilibrium oxygen pressure of Si + O2 <-> SiO2 by
    change of ln(p) = -delta / kT.
delta = functional minus true energy of O2, with free O atoms as zero.
Energies are in eV per formula unit, lengths in angstrom, pressures in Torr.
phi = thermal free energy of a gas molecule at 1 Torr, above its ground level.
Formation energies, solid vibrations and SiO data are rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog
from pyscf import gto, dft

HARTREE = const.value("Hartree energy in eV")
EV = const.e
TORR = const.torr
AMU = const.atomic_mass
TEMPERATURE = 1000.0
KT = const.k * TEMPERATURE / EV
DECADE = KT * np.log(10.0)
MASS_O, MASS_SI = 15.995, 27.977

# ---------- electronic energies of the oxygen atom and molecule ----------
PBE = "PBE,PBE"
RPBE = "GGA_X_RPBE,GGA_C_PBE"


def run_scf(mol, functional, occupations=None):
    mf = dft.UKS(mol)
    mf.xc = functional
    mf.conv_tol = 1e-8
    mf.max_cycle = 100
    if occupations is not None:
        mf.irrep_nelec = occupations
    energy = mf.kernel()
    assert mf.converged
    return energy * HARTREE


def atom_energy(functional, basis="def2-tzvp"):
    mol = gto.M(atom="O 0 0 0", basis=basis, spin=2, symmetry="D2h", verbose=0)
    occupations = {"Ag": (2, 2), "B1u": (1, 1), "B2u": (1, 0), "B3u": (1, 0)}
    return run_scf(mol, functional, occupations)


def molecule_energy(functional, bond, basis="def2-tzvp"):
    mol = gto.M(atom=f"O 0 0 0; O 0 0 {bond}", basis=basis, spin=2, verbose=0)
    return run_scf(mol, functional)


bond_mid, bond_step = 1.22, 0.03
e_minus, e_mid, e_plus = [molecule_energy(PBE, bond_mid + s * bond_step)
                          for s in (-1, 0, 1)]
slope = (e_plus - e_minus) / (2 * bond_step)
stiffness = (e_plus - 2 * e_mid + e_minus) / bond_step**2
bond_pbe = bond_mid - slope / stiffness
relaxation = slope**2 / (2 * stiffness)
vib_o2 = const.hbar * np.sqrt(stiffness * EV / 1e-20
                              / (0.5 * MASS_O * AMU)) / EV
depth_pbe = 2 * atom_energy(PBE) - e_mid
depth_rpbe = 2 * atom_energy(RPBE) - molecule_energy(RPBE, bond_mid)
depth_small = (2 * atom_energy(PBE, "def2-svp")
               - molecule_energy(PBE, bond_mid, "def2-svp"))
depth_measured = 5.2  # rough measured well depth, zero-point energy removed
delta = -(depth_pbe - depth_measured)
delta_rpbe = -(depth_rpbe - depth_measured)
assert depth_pbe > depth_rpbe > depth_measured
assert 1.19 < bond_pbe < 1.25 and 0.17 < vib_o2 < 0.22

# ---------- thermal free energy of an ideal diatomic gas ----------


def gas_phi(mass, reduced_mass, bond, vibration, symmetry_number, spin_states):
    thermal = const.k * TEMPERATURE
    wavelength = const.h / np.sqrt(2 * np.pi * mass * AMU * thermal)
    inertia = reduced_mass * AMU * (bond * 1e-10)**2
    translation = thermal / (TORR * wavelength**3)
    rotation = 8 * np.pi**2 * inertia * thermal / (symmetry_number * const.h**2)
    vibrations = 1 / (1 - np.exp(-vibration / KT))
    return -KT * np.log(translation * rotation * vibrations * spin_states)


phi_o2 = gas_phi(2 * MASS_O, MASS_O / 2, bond_pbe, vib_o2, 2, 3)

# Direct sums: oxygen-16 nuclei have no spin, so only odd rotations occur.
thermal_joule = const.k * TEMPERATURE
inertia_o2 = MASS_O / 2 * AMU * (bond_pbe * 1e-10)**2
odd = np.arange(1, 401, 2)
sum_rotation = np.sum((2 * odd + 1) * np.exp(
    -const.hbar**2 * odd * (odd + 1) / (2 * inertia_o2 * thermal_joule)))
sum_vibration = np.sum(np.exp(-np.arange(80) * vib_o2 / KT))
momentum_unit = np.sqrt(2 * MASS_O * AMU * thermal_joule)
momentum_integral = quad(lambda x: 4 * np.pi * x**2 * np.exp(-x**2 / 2),
                         0, 12)[0]
sum_translation = ((momentum_unit / const.h)**3 * momentum_integral
                   * thermal_joule / TORR)
phi_direct = -KT * np.log(3 * sum_rotation * sum_vibration * sum_translation)
# The classical rotational formula differs from the sum by order 1e-3 kT.
assert abs(phi_direct - phi_o2) < 2e-4

# ---------- phase energies and numerical phase selection ----------
form_silica, form_hafnia = -9.4, -12.0  # rough measured formation energies
true_energy = {"Si": -5.0, "Hf": -10.0, "O2": -10.0}  # arbitrary zeros
true_energy["SiO2"] = true_energy["Si"] + true_energy["O2"] + form_silica
true_energy["HfO2"] = true_energy["Hf"] + true_energy["O2"] + form_hafnia
SOLIDS = ["Si", "SiO2", "Hf", "HfO2"]
OXYGEN_PAIRS = np.array([0, 1, 0, 1])
METAL_BALANCE = np.array([[1, 1, 0, 0], [0, 0, 1, 1]])


def transition_ln_p(oxide, energy):
    """Bisect for ln(p/Torr) where the most stable mixture gains the oxide."""
    low, high = -250.0, 50.0
    solid_energy = np.array([energy[name] for name in SOLIDS])
    for _ in range(32):
        middle = (low + high) / 2
        mu_o2 = energy["O2"] + phi_o2 + KT * middle
        answer = linprog(solid_energy - OXYGEN_PAIRS * mu_o2,
                         A_eq=METAL_BALANCE, b_eq=[1, 1], method="highs")
        assert answer.success
        if answer.x[SOLIDS.index(oxide)] > 0.5:
            high = middle
        else:
            low = middle
    return (low + high) / 2


def shifted(energy, errors):
    return {name: value + errors.get(name, 0.0)
            for name, value in energy.items()}


reaction = form_silica - form_hafnia
ln_p_silica = (form_silica - phi_o2) / KT
ln_p_hafnia = (form_hafnia - phi_o2) / KT
found_silica = transition_ln_p("SiO2", true_energy)
found_hafnia = transition_ln_p("HfO2", true_energy)
assert abs(KT * (found_silica - ln_p_silica)) < 1e-5
assert abs(KT * (found_hafnia - ln_p_hafnia)) < 1e-5

# An error in O2 alone moves both pressures but not their ratio.
o2_wrong = shifted(true_energy, {"O2": delta})
wrong_silica = transition_ln_p("SiO2", o2_wrong)
wrong_hafnia = transition_ln_p("HfO2", o2_wrong)
assert abs(KT * (wrong_silica - found_silica) + delta) < 1e-5
assert abs(KT * (wrong_silica - wrong_hafnia) - reaction) < 1e-5

# Independent errors in every phase: only those of the solids reach the ratio.
rng = np.random.default_rng(4)
errors = {name: rng.uniform(-0.5, 0.5) for name in true_energy}
all_wrong = shifted(true_energy, errors)
mixed_silica = transition_ln_p("SiO2", all_wrong)
mixed_hafnia = transition_ln_p("HfO2", all_wrong)
pressure_error = errors["SiO2"] - errors["Si"] - errors["O2"]
reaction_error = (errors["SiO2"] + errors["Hf"]
                  - errors["HfO2"] - errors["Si"])
assert abs(KT * (mixed_silica - found_silica) - pressure_error) < 1e-5
assert abs(KT * (mixed_silica - mixed_hafnia)
           - reaction - reaction_error) < 1e-5

# A constant per oxygen atom, present in gas and oxides, has no effect.
per_atom = 0.37
regauged = shifted(true_energy, {name: 2 * per_atom
                                 for name in ("O2", "SiO2", "HfO2")})
assert abs(KT * (transition_ln_p("SiO2", regauged) - found_silica)) < 1e-5
assert abs(KT * (transition_ln_p("HfO2", regauged) - found_hafnia)) < 1e-5

# One measured and one calculated formation energy: the O2 error survives.
form_hafnia_wrong = o2_wrong["HfO2"] - o2_wrong["Hf"] - o2_wrong["O2"]
reaction_mixed_sources = form_silica - form_hafnia_wrong
assert abs(reaction_mixed_sources - reaction - delta) < 1e-10

# ---------- size of neglected solid vibrations (rough Einstein modes) ----------
modes = {"Si": [0.045] * 3, "Hf": [0.015] * 3,
         "SiO2": [0.02] * 3 + [0.05] * 3 + [0.13] * 3,
         "HfO2": [0.02] * 3 + [0.045] * 3 + [0.075] * 3}
vib_free = {name: KT * np.sum(np.log(1 - np.exp(-np.array(m) / KT)))
            for name, m in modes.items()}
vib_silica = vib_free["SiO2"] - vib_free["Si"]
vib_reaction = vib_silica - vib_free["HfO2"] + vib_free["Hf"]

# ---------- volatile SiO and the flux threshold on bare silicon ----------
form_sio, bond_sio, vib_sio = -1.0, 1.51, 0.15  # rough values
mass_sio = MASS_SI + MASS_O
phi_sio = gas_phi(mass_sio, MASS_SI * MASS_O / mass_sio,
                  bond_sio, vib_sio, 1, 1)
energy_sio = true_energy["Si"] + true_energy["O2"] / 2 + form_sio
warm_energy = shifted(true_energy, vib_free)
ln_p_sio = ((warm_energy["SiO2"] + warm_energy["Si"]) / 2
            - energy_sio - phi_sio) / KT
for o2_error in (0.0, delta):
    trial = shifted(warm_energy, {"O2": o2_error})
    mu_gas = trial["O2"] + phi_o2 + KT * transition_ln_p("SiO2", trial)
    through_o2 = (trial["Si"] + mu_gas / 2 - energy_sio - phi_sio) / KT
    assert abs(KT * (through_o2 - ln_p_sio)) < 1e-5


def flux_per_pressure(mass):
    """One-way molecular flux per unit pressure, by velocity integration."""
    speed = np.sqrt(thermal_joule / (mass * AMU))
    mean = quad(lambda x: x * np.exp(-x**2 / 2), 0, 12)[0]
    norm = quad(lambda x: np.exp(-x**2 / 2), -12, 12)[0]
    return speed * mean / norm / thermal_joule


flux_ratio = 0.5 * np.sqrt(2 * MASS_O / mass_sio)
flux_direct = 0.5 * flux_per_pressure(mass_sio) / flux_per_pressure(2 * MASS_O)
assert abs(flux_ratio - flux_direct) < 1e-7
p_sio = np.exp(ln_p_sio)
p_threshold = flux_ratio * p_sio

# ---------- size of silicide formation and verdict in a chamber ----------
form_silicide = -2.0  # rough formation energy of HfSi2
chamber = 1e-6        # rough residual oxygen pressure in Torr
drive_true = form_silica - phi_o2 - KT * np.log(chamber)
drive_wrong = drive_true - delta


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", TEMPERATURE, "K", ".0f")
show("Thermal energy kT", KT, "eV", ".5f")
show("One decade of pressure", DECADE, "eV", ".4f")
show("O2 bond length used for well depths", bond_mid, "angstrom", ".2f")
show("O2 bond length, PBE minimum", bond_pbe, "angstrom")
show("O2 vibrational quantum, PBE", vib_o2, "eV", ".4f")
show("O2 well depth, PBE/def2-TZVP", depth_pbe, "eV")
show("O2 well depth, RPBE/def2-TZVP", depth_rpbe, "eV")
show("O2 well depth, measured (rough input)", depth_measured, "eV", ".1f")
show("O2 energy error delta, PBE", delta, "eV", ".2f")
show("O2 energy error delta, RPBE", delta_rpbe, "eV", ".2f")
show("PBE depth change, def2-SVP to def2-TZVP", depth_pbe - depth_small, "eV")
show("PBE bond relaxation energy", relaxation, "eV", ".5f")
show("O2 thermal free energy at 1 Torr", phi_o2, "eV")
show("Same, by direct sums", phi_direct, "eV")
show("SiO2 formation energy (rough input)", form_silica, "eV", ".1f")
show("HfO2 formation energy (rough input)", form_hafnia, "eV", ".1f")
show("Reduction energy HfO2+Si to Hf+SiO2", reaction, "eV", ".2f")
show("Same, from pressures with O2 error",
     KT * (wrong_silica - wrong_hafnia), "eV", ".2f")
show("Same, mixed measured and PBE-O2 data", reaction_mixed_sources, "eV", ".2f")
show("Si/SiO2 pressure, no O2 error", np.exp(found_silica), "Torr", ".1e")
show("Si/SiO2 pressure, PBE O2 error", np.exp(wrong_silica), "Torr", ".1e")
show("Hf/HfO2 pressure, no O2 error", np.exp(found_hafnia), "Torr", ".1e")
show("Hf/HfO2 pressure, PBE O2 error", np.exp(wrong_hafnia), "Torr", ".1e")
show("Pressure factor from PBE O2 error", np.exp(-delta / KT), "", ".1e")
show("Pressure shift, PBE", -delta / DECADE, "decades", ".1f")
show("Pressure shift, RPBE", -delta_rpbe / DECADE, "decades", ".1f")
show("Pressure shift per 0.1 eV error", 0.1 / DECADE, "decades", ".2f")
show("All-phase error test: reaction error", reaction_error, "eV")
show("All-phase error test: kT ln p error", pressure_error, "eV")
show("Solid vibrations: silica formation change", vib_silica, "eV", ".2f")
show("Solid vibrations: pressure change", vib_silica / DECADE, "decades", ".1f")
show("Solid vibrations: reduction energy change", vib_reaction, "eV", ".2f")
show("HfSi2 formation energy (rough input)", form_silicide, "eV", ".1f")
show("Reduction energy if HfSi2 forms", reaction + form_silicide, "eV", ".1f")
show("SiO gas formation energy (rough input)", form_sio, "eV", ".1f")
show("SiO pressure over Si+SiO2, warm solids", p_sio, "Torr", ".0e")
show("O2-to-SiO pressure ratio at flux balance", flux_ratio, "")
show("O2 flux threshold on bare Si", p_threshold, "Torr", ".0e")
show("Chamber oxygen pressure (rough input)", chamber, "Torr", ".0e")
show("Silica free energy in chamber, no O2 error", drive_true, "eV", ".2f")
show("Silica free energy in chamber, PBE O2 error", drive_wrong, "eV", ".2f")
assert drive_true < 0 and drive_wrong < 0
print("OK")
```

Running it gives:

```
Temperature: 1000 K
Thermal energy kT: 0.08617 eV
One decade of pressure: 0.1984 eV
O2 bond length used for well depths: 1.22 angstrom
O2 bond length, PBE minimum: 1.220 angstrom
O2 vibrational quantum, PBE: 0.1924 eV
O2 well depth, PBE/def2-TZVP: 6.246 eV
O2 well depth, RPBE/def2-TZVP: 5.806 eV
O2 well depth, measured (rough input): 5.2 eV
O2 energy error delta, PBE: -1.05 eV
O2 energy error delta, RPBE: -0.61 eV
PBE depth change, def2-SVP to def2-TZVP: -0.186 eV
PBE bond relaxation energy: 0.00000 eV
O2 thermal free energy at 1 Torr: -2.771 eV
Same, by direct sums: -2.771 eV
SiO2 formation energy (rough input): -9.4 eV
HfO2 formation energy (rough input): -12.0 eV
Reduction energy HfO2+Si to Hf+SiO2: 2.60 eV
Same, from pressures with O2 error: 2.60 eV
Same, mixed measured and PBE-O2 data: 1.55 eV
Si/SiO2 pressure, no O2 error: 3.9e-34 Torr
Si/SiO2 pressure, PBE O2 error: 7.3e-29 Torr
Hf/HfO2 pressure, no O2 error: 3.1e-47 Torr
Hf/HfO2 pressure, PBE O2 error: 5.7e-42 Torr
Pressure factor from PBE O2 error: 1.9e+05
Pressure shift, PBE: 5.3 decades
Pressure shift, RPBE: 3.1 decades
Pressure shift per 0.1 eV error: 0.50 decades
All-phase error test: reaction error: -0.958 eV
All-phase error test: kT ln p error: -1.338 eV
Solid vibrations: silica formation change: -0.45 eV
Solid vibrations: pressure change: -2.3 decades
Solid vibrations: reduction energy change: -0.15 eV
HfSi2 formation energy (rough input): -2.0 eV
Reduction energy if HfSi2 forms: 0.6 eV
SiO gas formation energy (rough input): -1.0 eV
SiO pressure over Si+SiO2, warm solids: 2e-07 Torr
O2-to-SiO pressure ratio at flux balance: 0.426
O2 flux threshold on bare Si: 1e-07 Torr
Chamber oxygen pressure (rough input): 1e-06 Torr
Silica free energy in chamber, no O2 error: -5.44 eV
Silica free energy in chamber, PBE O2 error: -4.39 eV
OK
```
